# Appendix A. Donor–vacancy complexes inferred from activation data

Total and electrically active phosphorus concentrations in germanium layers annealed at 500 °C are inverted below for three unknowns: the number $m$ of donors in a donor–vacancy complex, the constant $K$ of the reaction that forms it, and the vacancy supersaturation $S_V$ in one series of layers. Random errors, calibration errors and the choice of electron statistics are carried through to each of them.

## A.1 Model and power law

A uniformly doped layer is held at temperature $T$ until the reaction

$$
m\,\mathrm{D}^+ + \mathrm{V}^0 + m\,e^- \rightleftharpoons \mathrm{D}_m\mathrm{V}
$$

is in equilibrium. Here $\mathrm{D}^+$ is an ionised substitutional donor and $\mathrm{V}^0$ a neutral vacancy. The $m$ electrons balance the charge of the donors, so the complex is neutral. The premises are as follows.

1. Each donor is either free and ionised or bound in a complex. All complexes contain one vacancy and the same number $m$ of donors. With concentrations $N_+$ of free donors and $N_X$ of complexes, the total donor concentration is $C_T=N_++mN_X$.
2. The defects form an ideal dilute solution on sites of density $N_s$. Their standard chemical potentials and the conduction band edge $E_c$ do not depend on doping.
3. The electrons, of concentration $n$, obey Boltzmann statistics with an effective density of states $N_c$. Section A.6 replaces this premise.
4. The material is extrinsic: charge neutrality is taken between electrons and free donors, $n=N_+$.
5. The concentration of neutral vacancies is held at $S_V$ times its thermal equilibrium value. That value is independent of the Fermi level, because forming a neutral vacancy exchanges no electron.
6. Cooling freezes the complexes and leaves the free donors ionised, so the $n$ measured afterwards is the $n$ of the anneal.

The chemical potentials of the free donor, the complex, the vacancy and the electron are then

$$
\mu_D=\mu_D^\circ+k_BT\ln\frac{N_+}{N_s},\qquad
\mu_X=\mu_X^\circ+k_BT\ln\frac{N_X}{N_s},
$$

$$
\mu_V=k_BT\ln S_V,\qquad
\mu_e=E_c+k_BT\ln\frac{n}{N_c}.
$$

The standard terms $\mu^\circ$ include vibrational and orientational entropy, and $\mu_V$ vanishes in thermal equilibrium because vacancies are not conserved. The equilibrium condition $\mu_X=m\mu_D+\mu_V+m\mu_e$ gives

$$
N_X=KS_VN_+^m n^m,\qquad
K=N_s^{1-m}N_c^{-m}\exp\frac{m\mu_D^\circ+mE_c-\mu_X^\circ}{k_BT}. \tag{A1}
$$

At a fixed temperature $K$ is a constant, with the dimension of a volume to the power $2m-1$. Premises 1 and 4 turn Eq. (A1) into

$$
C_T=n+mKS_V\,n^{2m}. \tag{A2}
$$

One factor $n^m$ comes from the donors and the other from the electrons. The right side rises monotonically from zero, so each $C_T$ fixes one positive $n$. In terms of the clustered fraction $f=1-n/C_T$, Eq. (A2) reads $fC_T=mKS_Vn^{2m}$, or

$$
n=f^{1/(2m)}\,n_\infty,\qquad
n_\infty=\left[\frac{C_T}{mKS_V}\right]^{1/(2m)}. \tag{A3}
$$

At heavy clustering, $f\to1$, the electron concentration approaches the power law $n_\infty$. Differentiating Eq. (A2) at fixed $S_V$ gives

$$
\frac{d\ln C_T}{d\ln n}=1+(2m-1)f, \tag{A4}
$$

which runs from 1 at full activation to $2m$ at heavy clustering. Since $K$ and $S_V$ enter Eq. (A2) through their product, separating them requires a series of layers with known $S_V$.

## A.2 Data

The values in Table A1 were made for this exercise and rounded as measurements are, so the parameters inferred from them belong to the model and are not measured properties of germanium. Series I was annealed with the vacancies in thermal equilibrium, $S_V=1$. Series II was annealed at the same temperature with a vacancy source that maintains one unknown $S_V$ in all three layers.

Concentrations are expressed in units of $N_0$ = 10¹⁹ cm$^{-3}$. The random errors are independent between readings and include the rounding. Their relative standard deviations are $\sigma_C$ = 3 % for $C_T$ and $\sigma_n$ = 1 % for $n$. They are treated to first order, as errors of $\ln C_T$ and $\ln n$.

**Table A1.** Readings and the clustered fractions computed from them.

| Series | Layer | $C_T/N_0$ | $n/N_0$ | $f$ |
|---|---|---|---|---|
| I | 1 | 1.62 | 1.09 | 0.327 |
| I | 2 | 2.87 | 1.24 | 0.568 |
| I | 3 | 5.24 | 1.38 | 0.737 |
| I | 4 | 9.76 | 1.54 | 0.842 |
| I | 5 | 19.3 | 1.68 | 0.913 |
| I | 6 | 37.8 | 1.81 | 0.952 |
| II | 7 | 5.13 | 1.12 | 0.782 |
| II | 8 | 14.8 | 1.29 | 0.913 |
| II | 9 | 40.3 | 1.49 | 0.963 |

Reading the limiting power law directly from layers 1 and 6 would give an apparent size $m_{\rm app}$. By Eq. (A3), error-free data satisfy

$$
m_{\rm app}\equiv\frac{\ln(C_{T,6}/C_{T,1})}{2\ln(n_6/n_1)}
=m-\frac{\ln(f_6/f_1)}{2\ln(n_6/n_1)}. \tag{A5}
$$

The readings give $m_{\rm app}$ = 3.11, while the subtracted term is 1.05, more than one whole donor. The inversion therefore uses the full Eq. (A2).

## A.3 Inversion and propagation of random errors

With $x=\ln(n/N_0)$ and $y=\ln[(C_T-n)/N_0]$, Eq. (A2) is a straight line at every clustered fraction:

$$
y=a+px,\qquad p=2m,\qquad a=\ln\!\left(mKS_VN_0^{2m-1}\right). \tag{A6}
$$

The reading of $n$ enters both coordinates, so their errors are correlated. They are combined in the residual $r=y-a-px$, which vanishes for error-free data at the true parameters. From $\delta x=\delta\ln n$ and $\delta y=[\delta\ln C_T-(1-f)\,\delta\ln n]/f$,

$$
\delta r=\frac{1}{f}\,\delta\ln C_T-\left(\frac1f+p-1\right)\delta\ln n. \tag{A7}
$$

The variance of the residual of layer $i$ defines its weight $w_i$:

$$
\frac{1}{w_i}=\frac{\sigma_C^2}{f_i^2}+\left(\frac{1}{f_i}+p-1\right)^2\sigma_n^2. \tag{A8}
$$

As $f\to0$ the variance grows as $(\sigma_C^2+\sigma_n^2)/f^2$, so a nearly fully active layer receives little weight. As $f\to1$ it tends to $\sigma_C^2+p^2\sigma_n^2$, in which the error of $n$ is multiplied by the exponent.

Let $\langle\cdot\rangle$ denote the mean over one series with weights $w_i$, and let $W=\sum_iw_i$. Minimising $\chi^2=\sum_iw_ir_i^2$ at fixed weights gives the estimates

$$
\hat p=\sum_ic_iy_i,\qquad \hat a=\langle y\rangle-\hat p\langle x\rangle, \tag{A9}
$$

where

$$
c_i=\frac{w_i\,(x_i-\langle x\rangle)}{Q},\qquad Q=\sum_iw_i\,(x_i-\langle x\rangle)^2 .
$$

The weights depend on $p$, so Eqs. (A8) and (A9) are solved together with $p=\hat p$.

The coefficients obey $\sum_ic_i=0$ and $\sum_ic_ix_i=1$. Inserting $y_i=a+px_i+\delta r_i$ into Eq. (A9) then leaves

$$
\hat p-p=\sum_ic_i\,\delta r_i. \tag{A10}
$$

Errors in the $c_i$ multiply the $\delta r_i$ and are of second order. For independent layers the variance of $\hat p$ is $\sum_ic_i^2/w_i=1/Q$, and the standard error of $\hat m=\hat p/2$ is

$$
\sigma_m=\frac{1}{2\sqrt{Q}}. \tag{A11}
$$

Once $m$ is fixed at an integer, the weights are evaluated at $p=2m$ and the intercept is the remaining parameter. Its estimate, error and variance are

$$
\hat a=\langle y-2mx\rangle,\qquad \delta\hat a=\langle\delta r\rangle,\qquad \sigma_a^2=\frac1W. \tag{A12}
$$

## A.4 Inferred parameters

**Size of the complex.** Table A2 lists the terms of the self-consistent fit to series I.

**Table A2.** Coordinates, standard errors of the residuals, coefficients and fitted residuals.

| Layer | $x_i$ | $y_i$ | $w_i^{-1/2}$ | $c_i$ | $r_i$ |
|---|---|---|---|---|---|
| 1 | 0.086 | -0.635 | 0.137 | -1.06 | -0.027 |
| 2 | 0.215 | 0.489 | 0.103 | -1.10 | 0.049 |
| 3 | 0.322 | 1.351 | 0.094 | -0.57 | 0.041 |
| 4 | 0.432 | 2.107 | 0.090 | 0.23 | -0.095 |
| 5 | 0.519 | 2.869 | 0.089 | 0.93 | -0.040 |
| 6 | 0.593 | 3.583 | 0.088 | 1.56 | 0.069 |

The fit gives $Q$ = 15.9 and $\hat p$ = 8.13, hence $\hat m$ = 4.06 ± 0.13, with $\chi^2$ = 2.4 for four degrees of freedom. In layer 6 the error of $n$ contributes 0.082 to the standard error of the residual and that of $C_T$ contributes 0.032, to be added in quadrature. The more precise reading thus supplies the larger part.

Fixing $m$ at 3, 4 and 5 in turn, each with its own weights and intercept, gives $\chi^2$ = 109.8, 2.7 and 43.2. With five degrees of freedom the expected value for the correct model is 5. The result for $m=4$ lies below it, and the other two exceed it more than fivefold. The data select the complex $\mathrm{P_4V}$ and the exponent $1/(2m)=1/8$.

**Reaction constant.** With $m=4$, Eq. (A12) gives $\hat a_{\rm I}$ = -1.257 ± 0.039 for series I. Since $S_V=1$ there, $KN_0^7=e^{\hat a_{\rm I}}/4$ = 0.0712, and the standard error of $\ln K$ equals that of $\hat a_{\rm I}$. The same constant can be expressed as the concentration

$$
n_*=(mK)^{-1/(2m-1)}=N_0\,e^{-a_{\rm I}/(2m-1)}, \tag{A13}
$$

at which the two terms of Eq. (A2) are equal for $S_V=1$, so that half the donors are bound. Its value is $n_*$ = 1.20 × 10¹⁹ cm$^{-3}$, with a relative error $\sigma_a/7$ = 0.56 %.

**Supersaturation.** Series II gives $\hat a_{\rm II}$ = 0.506 ± 0.051. The two series share $m$ and $K$ and have independent random errors, so

$$
\ln S_V=\hat a_{\rm II}-\hat a_{\rm I},\qquad
\sigma_{\ln S_V}^2=\frac{1}{W_{\rm I}}+\frac{1}{W_{\rm II}}. \tag{A14}
$$

The result is $S_V$ = 5.83 ± 0.37.

**Power law.** With these parameters Eq. (A3) becomes $n_\infty=n_*[C_T/(S_Vn_*)]^{1/8}$. For layer 6 it gives $n_\infty/N_0$ = 1.842, against $n/N_0$ = 1.831 from solving Eq. (A2). In the heavy-clustering limit, doubling $C_T$ multiplies $n$ by 1.09, and the inferred supersaturation multiplies it by $S_V^{-1/8}$ = 0.802.

## A.5 Calibration errors

Scale errors of the two measurements shift every $\ln C_T$ by the same $\epsilon_C$ and every $\ln n$ by the same $\epsilon_n$, in both series. Equation (A7) becomes

$$
\delta r_i=\frac{\epsilon_C-\epsilon_n}{f_i}-(p-1)\,\epsilon_n .
$$

The last term is common to all layers. It drops out of Eq. (A10) because $\sum_ic_i=0$, and it cancels between the intercepts in Eq. (A14). For the free fit, therefore,

$$
\delta\hat m=\frac{\epsilon_C-\epsilon_n}{2}\sum_i\frac{c_i}{f_i}, \tag{A15}
$$

and at fixed integer $m$,

$$
\delta\ln K=(\epsilon_C-\epsilon_n)\langle 1/f\rangle_{\rm I}-(2m-1)\,\epsilon_n, \tag{A16}
$$

$$
\delta\ln S_V=(\epsilon_C-\epsilon_n)\left(\langle 1/f\rangle_{\rm II}-\langle 1/f\rangle_{\rm I}\right). \tag{A17}
$$

Equal scale errors leave $\hat m$ and $S_V$ unchanged and shift $\ln K$ by $-(2m-1)\epsilon_n$. The data give $\tfrac12\sum_ic_i/f_i$ = -1.50, $\langle1/f\rangle_{\rm I}$ = 1.41 and $\langle1/f\rangle_{\rm II}$ = 1.13.

Let $\epsilon_C$ and $\epsilon_n$ be independent, each with an assumed standard deviation of 5 %. Adding their contributions in quadrature gives errors of 0.11 in $\hat m$, 0.43 in $\ln K$ and 0.019 in $\ln S_V$. For $K$ the calibration error is 11 times the random error. For $S_V$ it is smaller than the random error.

## A.6 Fermi–Dirac statistics

Premise 3 is now replaced by Fermi–Dirac statistics in a parabolic band, and the other premises are kept. With $\eta=(\mu_e-E_c)/k_BT$,

$$
n=N_c\,\mathcal F_{1/2}(\eta),\qquad
\mathcal F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-\eta}} .
$$

The electron factor $n^m$ in Eq. (A1) becomes $(N_ce^\eta)^m=(\gamma n)^m$, where $\gamma=e^\eta/\mathcal F_{1/2}(\eta)$. Hence

$$
C_T=n+mKS_V\,\gamma^m n^{2m}, \tag{A18}
$$

which returns to Eq. (A2) as $\eta\to-\infty$ and $\gamma\to1$. Because $d\mathcal F_{1/2}/d\eta=\mathcal F_{-1/2}$, the local slope of the plot of $y$ against $x$ is

$$
\frac{dy}{dx}=m\left[1+\frac{\mathcal F_{1/2}(\eta)}{\mathcal F_{-1/2}(\eta)}\right]. \tag{A19}
$$

For an assumed model value $N_c$ = 4 × 10¹⁹ cm$^{-3}$ at the annealing temperature, the bracket is 2.10 in layer 1 and 2.16 in layer 6. Both exceed 2, so half the slope overestimates $m$ in this model.

Equation (A18) regains the linear form (A6) when $x$ is replaced by $x+\tfrac12\ln\gamma$, with $\gamma$ computed from each measured $n$. The free fit is repeated with this abscissa and unchanged weights. At fixed $m=4$, each intercept of Eq. (A12) falls by $m\langle\ln\gamma\rangle$, which gives the new $K$ and $S_V$. Table A3 collects the results.

**Table A3.** Inferred parameters. The errors refer to the Boltzmann estimates, and for $K$ and $S_V$ they are errors of the natural logarithm. The last two columns rest on the assumed calibration error and the assumed $N_c$, respectively.

| Parameter | Boltzmann estimate | Random error | Calibration error | Fermi–Dirac estimate |
|---|---|---|---|---|
| $\hat m$ | 4.06 | 0.13 | 0.11 | 3.82 |
| $KN_0^7$ at $m=4$ | 0.0712 | 0.039 | 0.43 | 0.0418 |
| $S_V$ at $m=4$ | 5.83 | 0.064 | 0.019 | 6.27 |

The change of statistics lowers $\ln K$ by 0.53 and raises $\ln S_V$ by the smaller amount 0.073, since $S_V$ depends on the difference of $\langle\ln\gamma\rangle$ between the series. The random and calibration errors of $\hat m$ combine in quadrature to 0.16. Both estimates of $m$ are nearest to 4, and the integers 3 and 5 lie more than four such errors from either, so the data identify $\mathrm{P_4V}$ under both statistics.